# Variational error for the triangular well

**Premises and conventions.** An electron of constant effective mass $m$ moves along $z>0$, normal to an interface at $z=0$. The interface is a hard wall, so $\psi(0)=0$. A uniform field of magnitude $F$ pushes the electron towards the wall; $q>0$ is the elementary charge. Energies count from the band edge at $z=0^+$:

$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}+qFz .$$

The units of length and energy are

$$\ell=\left(\frac{\hbar^2}{2mqF}\right)^{1/3},\qquad E_*=qF\ell=\left(\frac{\hbar^2}{2m}\right)^{1/3}(qF)^{2/3}.$$

With $x=z/\ell$ and $\eta=E/E_*$, the operator is $h=-d^2/dx^2+x$. The parameters $a$ and $b$ below are dimensionless and multiply powers of $x$. $T$ and $V$ denote the kinetic and potential parts of $h$.

**Result.** The optimised trial functions give

| State | Optimum | $\eta$ | Excess over Airy value (%) |
|---|---|---|---|
| $x\,e^{-bx/2}$ | $b=6^{1/3}$ | 2.476 | 5.9 |
| $x\,e^{-ax^2/2}$ | $a=(4/9\pi)^{1/3}$ | 2.345 | 0.29 |
| Airy ground state | none | 2.338 | 0 |

All three states obey $\langle V\rangle=2\langle T\rangle$. For the trial functions this holds at the optimum parameter. The relative error of the mean distance from the wall equals that of the energy.

The problems below prove these statements in turn and apply them to a silicon inversion layer.

## Problem 1. The reference level

Find the ground-state energy of $h$ with $\psi(0)=0$.

**Solution.** The energy is $\eta_0=$ 2.3381, the smallest positive root of $\mathrm{Ai}(-\eta)=0$.

*Proof.* Substituting $z=\ell x$ turns the kinetic prefactor into $\hbar^2/(2m\ell^2)$ and the potential into $qF\ell x$. The definition of $\ell$ makes both prefactors equal to $E_*$, so $H=E_*h$. The eigenvalue equation is

$$\psi''=(x-\eta)\psi .$$

Its solution that decays for $x\to\infty$ is $\psi=\mathrm{Ai}(x-\eta)$. The wall condition then requires $\mathrm{Ai}(-\eta)=0$. Since $\langle h\rangle=\int_0^\infty(\psi'^2+x\psi^2)\,dx>0$ for a normalised real state, every eigenvalue is positive, and the smallest positive root is the ground state.

## Problem 2. The ratio of potential to kinetic energy

Let $\varphi$ be real and normalised, with $\varphi(0)=0$ and finite averages $T_1=\int_0^\infty\varphi'^2dx$ and $V_1=\int_0^\infty x\varphi^2dx$. Minimise the energy of $\varphi_s(x)=\sqrt s\,\varphi(sx)$ over $s>0$.

**Solution.** At the minimum

$$\langle V\rangle=2\langle T\rangle,\qquad \eta_{\min}=3\left(\frac{T_1V_1^2}{4}\right)^{1/3},\qquad \langle x\rangle=\frac{2}{3}\eta_{\min}.$$

*Proof.* The factor $\sqrt s$ keeps the norm at one. Changing the integration variable to $sx$ gives $\langle T\rangle=s^2T_1$ and $\langle V\rangle=V_1/s$, hence

$$\eta(s)=s^2T_1+\frac{V_1}{s},\qquad \frac{d\eta}{ds}=2sT_1-\frac{V_1}{s^2}.$$

The derivative vanishes at $s^3=V_1/(2T_1)$. The second derivative $2T_1+2V_1/s^3$ is positive, so this point is the minimum. Multiplying the stationarity condition by $s$ gives $2\langle T\rangle=\langle V\rangle$. Inserting $s$ into $\eta(s)$ gives the stated energy. Because $\langle V\rangle=\langle x\rangle$ in these units, $\langle x\rangle$ is two thirds of the total.

Both trial families have this form: $b$ plays the part of $s$ in the first and $\sqrt a$ in the second. The Airy ground state minimises the energy among all admissible functions, including its own rescaled copies. It therefore obeys the same ratio, and $\langle x\rangle=2\eta_0/3$.

## Problem 3. The exponential trial function

Find the lowest energy obtainable with $\psi=x\,e^{-bx/2}$.

**Solution.**

$$b=6^{1/3},\qquad \eta_{\rm e}=\frac34\,6^{2/3}.$$

The values are $b=$ 1.817 and $\eta_{\rm e}=$ 2.476.

*Proof.* The norm is $\int_0^\infty x^2e^{-bx}dx=2/b^3$. With $\psi'=(1-bx/2)e^{-bx/2}$, the kinetic integral is

$$\int_0^\infty\left(1-bx+\frac{b^2x^2}{4}\right)e^{-bx}dx=\frac1b-\frac1b+\frac1{2b}=\frac1{2b}.$$

The potential integral is $\int_0^\infty x^3e^{-bx}dx=6/b^4$. Division by the norm gives

$$\eta(b)=\frac{b^2}{4}+\frac3b .$$

Setting $b/2-3/b^2=0$ yields $b^3=6$. Then $3/b=b^2/2$, which is twice the kinetic term $b^2/4$, and the sum is $3b^2/4$.

## Problem 4. The Gaussian trial function

Find the lowest energy obtainable with $\psi=x\,e^{-ax^2/2}$.

**Solution.**

$$a=\left(\frac{4}{9\pi}\right)^{1/3},\qquad \eta_{\rm G}=\frac{9a}{2}=3\left(\frac{3}{2\pi}\right)^{1/3}.$$

The values are $a=$ 0.5211 and $\eta_{\rm G}=$ 2.345.

*Proof.* The norm is $\int_0^\infty x^2e^{-ax^2}dx=\sqrt\pi/(4a^{3/2})$. With $\psi'=(1-ax^2)e^{-ax^2/2}$, the kinetic integral is

$$\int_0^\infty(1-2ax^2+a^2x^4)e^{-ax^2}dx=\sqrt{\frac{\pi}{a}}\left(\frac12-\frac12+\frac38\right).$$

The potential integral is $\int_0^\infty x^3e^{-ax^2}dx=1/(2a^2)$. Division by the norm gives

$$\eta(a)=\frac{3a}{2}+\frac{2}{\sqrt{\pi a}} .$$

The condition $3/2=1/(\sqrt\pi\,a^{3/2})$ fixes $a^{3/2}=2/(3\sqrt\pi)$. Then $2/\sqrt{\pi a}=3a$, twice the kinetic term $3a/2$, and the sum is $9a/2$.

## Problem 5. Errors, and a measure that separates the trials

Compare both energies with the Airy value. Since both trials obey $\langle V\rangle=2\langle T\rangle$, find a quantity, computable from the trial function alone, that tells them apart.

**Solution.** The exponential trial is 5.92 % high and the Gaussian trial 0.285 % high. The variance $\sigma^2=\langle h^2\rangle-\langle h\rangle^2$ separates them:

$$\sigma_{\rm e}^2=b,\qquad \sigma_{\rm G}^2=\frac{3}{2a}-\frac{21a^2}{2}.$$

The values are 1.82 and 0.0279.

*Proof.* Both functions vanish at the wall, so the variational theorem places their energies at or above $\eta_0$. Dividing the energies of Problems 3 and 4 by $\eta_0$ gives the two percentages. By Problem 2, $\langle x\rangle=2\eta/3$ for the optimised trials and for the Airy state, so the mean distance has the same relative errors.

For the variance, read $\langle h^2\rangle$ as $\int(h\psi)^2dx/\int\psi^2dx$. It vanishes if and only if $h\psi=\eta\psi$. For the two trials,

$$\frac{h\psi}{\psi}=x+\frac bx-\frac{b^2}{4}\quad\text{(exponential)},\qquad \frac{h\psi}{\psi}=x+3a-a^2x^2\quad\text{(Gaussian)}.$$

In the exponential state $\langle x^2\rangle=12/b^2$, $\langle x\rangle=3/b$, $\langle x^{-1}\rangle=b/2$ and $\langle x^{-2}\rangle=b^2/2$. Squaring and averaging gives

$$\langle h^2\rangle=\frac{12}{b^2}+\frac b2+\frac{5b^4}{16}.$$

With $b^3=6$ this is $35b/8$, while $\eta_{\rm e}^2=9b^4/16=27b/8$. The difference is $b$.

In the optimised Gaussian state $\langle x\rangle=3a$, $\langle x^2\rangle=3/(2a)$, $\langle x^3\rangle=6$ and $\langle x^4\rangle=15/(4a^2)$. The constant $3a$ does not affect the variance, so

$$\sigma_{\rm G}^2=\langle(x-a^2x^2)^2\rangle-\langle x-a^2x^2\rangle^2=\frac{3}{2a}-12a^2+\frac{15a^2}{4}-\frac{9a^2}{4},$$

which is the stated result.

The term $b/x$ shows where the exponential trial fails locally: $h\psi/\psi$ diverges at the wall. For the Gaussian trial it stays finite there.

## Problem 6. Si(100) at threshold

A p-type Si(100) surface has $N_A=$ 10¹⁷ cm$^{-3}$ at 300 K. Find the lowest electron level at threshold and the error of each trial function. Use the static dielectric constant $\varepsilon_r=$ 11.7 (300 K, compiled value, Ioffe Institute). The model assumes a normal mass $m=$ 0.9 $m_e$ and an intrinsic density $n_i=$ 10¹⁰ cm$^{-3}$.

Threshold means a surface band bending $\psi_s=2\phi_B$. The acceptors are fully ionised, the bulk is nondegenerate, the depletion approximation holds, and inversion charge is left out of the field.

**Solution.** The surface field is 16.1 MV/m and the energy unit is $E_*=$ 22.2 meV. The model gives

| State | $E$ (meV) | Error (meV) | $\langle z\rangle$ (nm) |
|---|---|---|---|
| Exponential | 54.93 | 3.07 | 2.28 |
| Gaussian | 52.01 | 0.15 | 2.16 |
| Airy | 51.86 | 0 | 2.15 |

*Proof.* The band bending is

$$\psi_s=\frac{2k_BT}{q}\ln\frac{N_A}{n_i},$$

which equals 0.833 V. Integrating Poisson's equation across the depletion layer gives

$$W=\sqrt{\frac{2\varepsilon_r\varepsilon_0\psi_s}{qN_A}},\qquad F=\frac{qN_AW}{\varepsilon_r\varepsilon_0},$$

with $W=$ 104 nm. This $F$ is taken as the uniform field of the triangular well. It gives $\ell=$ 1.38 nm and the stated $E_*$. Multiplying the dimensionless energies by $E_*$, and $2\eta/3$ by $\ell$, fills the table.

*Effect on the electron density.* For a nondegenerate parabolic subband at fixed field, temperature and Fermi level, the sheet density is proportional to $e^{-E/k_BT}$. The exponential trial therefore underestimates the density of the lowest subband by 11.2 %, and the Gaussian trial by 0.571 %.

*Comparison with the curvature of the well.* For $z\le W$ the depletion potential energy is

$$U(z)=qF\left(z-\frac{z^2}{2W}\right).$$

The triangular well drops the quadratic term. In the Gaussian state $\langle z^2\rangle=3\ell^2/(2a)$, and the part of this average beyond $W$ is less than one millionth of it. The quadratic term thus lowers the energy expectation value by

$$\Delta=\frac{qF}{2W}\,\frac{3\ell^2}{2a},$$

which is 0.425 meV. In this model the Gaussian trial's variational error is smaller than $\Delta$, while the exponential trial's error is larger.